**Bilayer thermal cloak: required shell conductivity and remaining disturbance**

For a perfectly insulating core of radius \(b\) and a shell reaching to radius \(c\), a uniform steady gradient outside is undisturbed when \(k_s/k_b=(c^2+b^2)/(c^2-b^2)\), where \(k_s\) and \(k_b\) are the conductivities of shell and background. The program solves the matching conditions symbolically and, separately, finds the ratio by root search on a finite-volume solution of the heat equation. The numerical roots are 1.6669 for \(c/b=2\) and 2.6004 for \(c/b=1.5\), against 5/3 and 2.6 from the formula. It also asserts the heat flow through the shell, the failure for the second harmonic, and the formulas for foam, joint resistance and a wrong shell conductivity. First-order estimates for conductivity drift and for purely radiative loss (a case not treated in the text), both corrected for the fixed rim at 40 mm, are asserted to within 20% and 12%. In the example, the bare hole disturbs the plate by 2.5 K. A dry joint leaves 0.36 K, a shell 5% too conducting 0.24 K, and foam 0.029 K. The value for loss in air, 0.041 K, is a numerical result for air at the plate's mean temperature and a rim held at 40 mm, and has no assertion of its own.

## Program and output

```python
"""Bilayer thermal cloak in two dimensions.
Result under test: an insulating core of radius b inside a shell b < r < c leaves a
uniform temperature gradient outside undisturbed when
    k_shell / k_back = (c^2 + b^2) / (c^2 - b^2),   which is 5/3 for c = 2 b.
Symbols: k conductivity, g far gradient, p stray dipole in
T = g (r + p c^2 / r) cos(theta) outside; T is measured from the mean temperature.
The independent road is a finite-volume solution on a polar grid.
SI units inside; printed units are given with each number.
"""
import numpy as np
import sympy as sp
from scipy.constants import Stefan_Boltzmann
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import i1


def solve_plate(regions, rim, joints=(), sink=0.0, step=0.02, n_ang=96):
    """Steady heat balance on the half disc 0 < theta < pi (mirror symmetric).
    regions: (inner radius, outer radius, conductivity or function of T);
    rim: temperature at the outer radius; joints: (radius, resistance);
    sink: heat lost per volume and kelvin. The innermost edge is insulated."""
    edges, owner = [regions[0][0]], []
    for index, (r_in, r_out, _) in enumerate(regions):
        n = max(8, int(np.ceil(np.log(r_out / r_in) / step)))
        edges.extend(r_in * (r_out / r_in) ** (np.arange(1, n + 1) / n))
        owner += [index] * n
    edges, owner = np.array(edges), np.array(owner)
    ds = np.diff(np.log(edges))[:, None]
    r = np.sqrt(edges[:-1] * edges[1:])
    dth = np.pi / n_ang
    theta = (np.arange(n_ang) + 0.5) * dth
    contact = np.zeros(len(r) - 1)
    for radius, resistance in joints:
        contact[np.argmin(abs(edges[1:-1] - radius))] = resistance / radius
    size = len(r) * n_ang
    num = np.arange(size).reshape(len(r), n_ang)
    loss = np.repeat(sink * (edges[1:] ** 2 - edges[:-1] ** 2) / 2 * dth, n_ang)
    temp = np.zeros((len(r), n_ang))
    passes = 8 if any(callable(reg[2]) for reg in regions) else 1
    for _ in range(passes):
        k = np.empty_like(temp)
        for index, reg in enumerate(regions):
            rows = owner == index
            k[rows] = reg[2](temp[rows]) if callable(reg[2]) else reg[2]
        half = ds / (2 * k)
        g_rad = dth / (half[:-1] + half[1:] + contact[:, None])
        g_ang = 2 * ds / (dth * (1 / k[:, :-1] + 1 / k[:, 1:]))
        g_rim = dth / half[-1]
        i = np.concatenate([num[:-1].ravel(), num[:, :-1].ravel()])
        j = np.concatenate([num[1:].ravel(), num[:, 1:].ravel()])
        g = np.concatenate([g_rad.ravel(), g_ang.ravel()])
        diag = (np.bincount(i, weights=g, minlength=size)
                + np.bincount(j, weights=g, minlength=size) + loss)
        diag[num[-1]] += g_rim
        every = np.arange(size)
        matrix = coo_matrix((np.concatenate([-g, -g, diag]),
                             (np.concatenate([i, j, every]),
                              np.concatenate([j, i, every]))),
                            shape=(size, size)).tocsc()
        rhs = np.zeros(size)
        rhs[num[-1]] = g_rim * rim(theta)
        temp = spsolve(matrix, rhs).reshape(len(r), n_ang)
    return r, theta, temp, k, ds, dth


def stray(solution, c_out, m=1):
    """Ratio of the decaying to the growing harmonic m at r = c_out."""
    r, theta, temp = solution[:3]
    amplitude = 2 * temp @ np.cos(m * theta) / len(theta)
    far = r > c_out
    basis = np.column_stack([(r[far] / c_out) ** m, (c_out / r[far]) ** m])
    grow, decay = np.linalg.lstsq(basis, amplitude[far], rcond=None)[0]
    return decay / grow


def coated(k_in, k_coat, f):
    """Conductivity of the uniform disc equivalent to a coated disc;
    f is the squared ratio of inner to outer radius."""
    return k_coat * (k_in * (1 + f) + k_coat * (1 - f)) / (
        k_in * (1 - f) + k_coat * (1 + f))


def dipole(k_disc, k_back):
    return (k_back - k_disc) / (k_back + k_disc)


# ---- inputs: rough values for steels, copper and foam ----
b, c, a = 0.010, 0.020, 0.008
R = 2 * c                       # rim of the numerical disc
k_b, k_foam, k_obj = 15.0, 0.03, 400.0
grad, t_mean, thick = 500.0, 320.0, 0.002
r_grease, r_dry = 1e-5, 1e-4
emissivity, h_air = 0.2, 10.0
beta, heat_cap = 1e-3, 4e6


def uniform_rim(theta):
    return grad * R * np.cos(theta)


# ---- symbolic matching: zero flux at b, continuity at c, no stray field ----
A, B, K, sb, sc, kb = sp.symbols("A B K b c k_b", positive=True)
found = sp.solve([A - B / sb**2, A * sc + B / sc - sc], [A, B], dict=True)[0]
K_sym = sp.solve(K * (found[A] - found[B] / sc**2) - kb, K)[0]
assert sp.simplify(K_sym / kb - (sc**2 + sb**2) / (sc**2 - sb**2)) == 0
ratio = float((K_sym / kb).subs({sb: 1, sc: 2}))
A_shell = float(found[A].subs({sb: 1, sc: 2}))
k_s = ratio * k_b

# ---- cloaking ratio found by root search on the numerical field ----
def numerical_ratio(c_out):
    def miss(x):
        sol = solve_plate([(b, c_out, x * k_b), (c_out, 2 * c_out, k_b)],
                          lambda th: np.cos(th))
        return stray(sol, c_out)
    return brentq(miss, 1.05, 4.0, xtol=1e-5)


ratio_num = numerical_ratio(c)
ratio_num_thin = numerical_ratio(1.5 * b)
ratio_thin = float((K_sym / kb).subs({sb: 1, sc: sp.Rational(3, 2)}))
assert abs(ratio_num - ratio) < 2e-3
assert abs(ratio_num_thin - ratio_thin) < 4e-3

# ---- field of the ideal cloak and of the bare hole ----
cloak = [(b, c, k_s), (c, R, k_b)]
ideal = solve_plate(cloak, uniform_rim)
r, theta, T_ideal, k_cells, ds, dth = ideal
x_cells = r[:, None] * np.cos(theta)
far = r > c
residue = np.max(abs(T_ideal - grad * x_cells)[far])
assert residue < 5e-3
bare = solve_plate([(b, c, k_b), (c, R, k_b)], uniform_rim)
p_bare = dipole(coated(0.0, k_b, (b / c) ** 2), k_b)
assert abs(stray(bare, c) - p_bare) < 5e-4
mid = len(theta) // 2
inside = r < c
flow_num = np.sum((k_cells[:, mid] * ds[:, 0] / dth
                   * (T_ideal[:, mid - 1] - T_ideal[:, mid]))[inside])
flow = k_b * grad * c
assert abs(flow_num / flow - 1) < 2e-3
T_inner = 2 * A_shell * grad * b
shell_profile = A_shell * grad * (r + b**2 / r)[:, None] * np.cos(theta)
assert np.max(abs(T_ideal - shell_profile)[inside]) < 5e-3
peak_flux = 2 * A_shell * k_s * grad

# ---- second harmonic: the same shell is no cloak ----
f2 = (b / c) ** 4
ratio_2 = (1 + f2) / (1 - f2)
p_2 = dipole(k_s / ratio_2, k_b)
quad_rim = lambda th: np.cos(2 * th)
assert abs(stray(solve_plate(cloak, quad_rim), c, 2) - p_2) < 2e-3
tuned_2 = [(b, c, ratio_2 * k_b), (c, R, k_b)]
assert abs(stray(solve_plate(tuned_2, quad_rim), c, 2)) < 2e-3

# ---- real foam around a conducting object ----
f_obj, f = (a / b) ** 2, (b / c) ** 2
k_core = coated(k_obj, k_foam, f_obj)
p_foam = dipole(coated(k_core, k_s, f), k_b)
k_tuned = max(np.roots([1 - f, (1 + f) * (k_core - k_b), -(1 - f) * k_b * k_core]).real)


def full_device(k_shell):
    return solve_plate([(b / 16, a, k_obj), (a, b, k_foam), (b, c, k_shell),
                        (c, R, k_b)], uniform_rim)


foam_run = full_device(k_s)
assert abs(stray(foam_run, c) - p_foam) < 4e-4
assert abs(stray(full_device(k_tuned), c)) < 4e-4
obj_grad = (T_inner / b) * 2 * k_foam / (k_obj * (1 - f_obj) + k_foam * (1 + f_obj))
edge = np.where(foam_run[0] < a)[0][-1]
obj_num = 2 * foam_run[2][edge] @ np.cos(theta) / len(theta) / foam_run[0][edge]
assert abs(obj_num / obj_grad - 1) < 0.04   # small central hole and finite core

# ---- joint resistance between shell and background ----
def p_joint(resistance):
    return dipole(k_b / (1 + k_b * resistance / c), k_b)


for resistance in (r_grease, r_dry):
    run = solve_plate(cloak, uniform_rim, joints=[(c, resistance)])
    assert abs(stray(run, c) - p_joint(resistance)) < 4e-4

# ---- shell conductivity 5 % too high ----
p_off = dipole(1.05 * k_b, k_b)
off_run = solve_plate([(b, c, 1.05 * k_s), (c, R, k_b)], uniform_rim)
assert abs(stray(off_run, c) - p_off) < 4e-4

# ---- heat loss from both faces to surroundings at the mean temperature ----
h_rad = 4 * emissivity * Stefan_Boltzmann * t_mean**3
W_cloak = A_shell**2 * ((c**4 - b**4) / 4 + b**2 * (c**2 - b**2)
                        + b**4 * np.log(c / b))
delta_W = W_cloak - c**4 / 4


def loss_stray(h):
    """Largest change of the outside field against a plain plate with equal loss."""
    q = np.sqrt(2 * h / (k_b * thick))
    T_loss = solve_plate(cloak, uniform_rim, sink=2 * h / thick)[2]
    plain = grad * R * (i1(q * r) / i1(q * R))[:, None] * np.cos(theta)
    change = (T_loss - T_ideal) - (plain - grad * x_cells)
    return np.max(abs(change[far]))


q_air = np.sqrt(2 * h_air / (k_b * thick))
plain_run = solve_plate([(b / 16, R, k_b)], uniform_rim, sink=2 * h_air / thick)
plain_exact = (grad * R * (i1(q_air * plain_run[0]) / i1(q_air * R))[:, None]
               * np.cos(theta))
outer = plain_run[0] > c
assert np.max(abs(plain_run[2] - plain_exact)[outer]) < 0.03
q2_rad = 2 * h_rad / (k_b * thick)
dT_rad = grad * q2_rad * delta_W / (2 * c)
assert abs(loss_stray(h_rad) / (dT_rad * (1 - (c / R) ** 2)) - 1) < 0.12
dT_air = loss_stray(h_air)

# ---- conductivity that drifts with temperature ----
def drift(k_ref):
    return lambda temp: k_ref * (1 + beta * temp)


def kirchhoff(x):
    """Temperature whose transformed value T + beta T^2 / 2 is grad * x."""
    return (np.sqrt(1 + 2 * beta * grad * x) - 1) / beta


drift_rim = lambda th: kirchhoff(R * np.cos(th))
T_far = kirchhoff(x_cells)
both = solve_plate([(b, c, drift(k_s)), (c, R, drift(k_b))], drift_rim)[2]
one = solve_plate([(b, c, k_s), (c, R, drift(k_b))], drift_rim)[2]
matched = np.max(abs(both - T_far)[far])
assert matched < 5e-3
jump = beta * (grad * c) ** 2 / 4
kappa = ratio / ratio_2
dT_drift = kappa * jump / (1 + kappa)
s = (c / R) ** 4
dT_drift_rim = kappa * jump / ((1 + s) / (1 - s) + kappa)
one_sided = np.max(abs(one - both)[far])
assert abs(one_sided / dT_drift_rim - 1) < 0.2   # first order in beta * T

# ---- printed numbers ----
kelvin = grad * c
print(f"Inner and outer shell radius: {b*1e3:.0f} and {c*1e3:.0f} mm")
print(f"Object radius: {a*1e3:.0f} mm; plate thickness: {thick*1e3:.0f} mm")
print(f"Gradient: {grad/1e3:.2f} K/mm; mean temperature: {t_mean:.0f} K")
print(f"Background conductivity: {k_b:.1f} W/(m K)")
print(f"Foam and object conductivity: {k_foam:.2f} and {k_obj:.0f} W/(m K)")
print(f"Required ratio, formula, c/b = 2: {ratio:.4f}")
print(f"Required ratio, numerical root, c/b = 2: {ratio_num:.4f}")
print(f"Required ratio, formula, c/b = 1.5: {ratio_thin:.4f}")
print(f"Required ratio, numerical root, c/b = 1.5: {ratio_num_thin:.4f}")
print(f"Required shell conductivity: {k_s:.2f} W/(m K)")
print(f"Shell field coefficient A: {A_shell:.3f}")
print(f"Undisturbed temperature amplitude at r = c: {kelvin:.2f} K")
print(f"Temperature amplitude at r = b in the shell: {T_inner:.2f} K")
print(f"Heat through shell mid-line, one side, formula: {flow*thick:.4f} W")
print(f"Heat through shell mid-line, one side, numerical: {flow_num*thick:.4f} W")
print(f"Background heat flux: {k_b*grad/1e3:.2f} kW/m2")
print(f"Peak heat flux in shell: {peak_flux/1e3:.2f} kW/m2")
print(f"Bare hole: p = {p_bare:.4f}, stray at r = c: {kelvin*p_bare:.3f} K")
print(f"Ideal cloak, largest numerical residue outside: {residue:.5f} K")
print(f"Ratio needed for second harmonic: {ratio_2:.4f}")
print(f"Second-harmonic stray ratio of the 5/3 shell: {p_2:.4f}")
print(f"Equivalent core conductivity with foam: {k_core:.4f} W/(m K)")
print(f"Foam: p = {p_foam:.5f}, stray: {kelvin*abs(p_foam):.4f} K")
print(f"Retuned shell conductivity with foam: {k_tuned:.3f} W/(m K)")
print(f"Temperature span across object: {2*a*obj_grad:.4f} K")
for name, res in (("Greased", r_grease), ("Dry", r_dry)):
    print(f"{name} joint {res:.0e} m2K/W: p = {p_joint(res):.5f}, "
          f"stray: {kelvin*p_joint(res):.4f} K")
    print(f"{name} joint length k_b R: {k_b*res*1e3:.3f} mm")
print(f"Shell 5 % too conducting: p = {p_off:.5f}, stray: {kelvin*abs(p_off):.4f} K")
print(f"Emissivity: {emissivity:.1f}; radiative coefficient: {h_rad:.3f} W/(m2 K)")
print(f"Radiation in vacuum, decay length 1/q: {1e3/np.sqrt(q2_rad):.1f} mm")
print(f"Radiation in vacuum, stray: {dT_rad:.4f} K")
print(f"Air, coefficient per face: {h_air:.0f} W/(m2 K)")
print(f"Air, decay length 1/q: {1e3/q_air:.1f} mm")
print(f"Air, numerical stray with rim at {R*1e3:.0f} mm: {dT_air:.4f} K")
print(f"Conductivity drift of background: {beta*100:.2f} % per K")
print(f"Equal drift in both, numerical residue: {matched:.5f} K")
print(f"Drift of background only, stray: {dT_drift:.4f} K")
print(f"Volumetric heat capacity: {heat_cap/1e6:.1f} MJ/(m3 K)")
print(f"Diffusion time c^2/D in background: {c**2*heat_cap/k_b:.0f} s")
print("finished without a failed check")
```

Running it gives:

```
Inner and outer shell radius: 10 and 20 mm
Object radius: 8 mm; plate thickness: 2 mm
Gradient: 0.50 K/mm; mean temperature: 320 K
Background conductivity: 15.0 W/(m K)
Foam and object conductivity: 0.03 and 400 W/(m K)
Required ratio, formula, c/b = 2: 1.6667
Required ratio, numerical root, c/b = 2: 1.6669
Required ratio, formula, c/b = 1.5: 2.6000
Required ratio, numerical root, c/b = 1.5: 2.6004
Required shell conductivity: 25.00 W/(m K)
Shell field coefficient A: 0.800
Undisturbed temperature amplitude at r = c: 10.00 K
Temperature amplitude at r = b in the shell: 8.00 K
Heat through shell mid-line, one side, formula: 0.3000 W
Heat through shell mid-line, one side, numerical: 0.3000 W
Background heat flux: 7.50 kW/m2
Peak heat flux in shell: 20.00 kW/m2
Bare hole: p = 0.2500, stray at r = c: 2.500 K
Ideal cloak, largest numerical residue outside: 0.00096 K
Ratio needed for second harmonic: 1.1333
Second-harmonic stray ratio of the 5/3 shell: -0.1905
Equivalent core conductivity with foam: 0.1366 W/(m K)
Foam: p = -0.00290, stray: 0.0290 K
Retuned shell conductivity with foam: 24.855 W/(m K)
Temperature span across object: 0.0053 K
Greased joint 1e-05 m2K/W: p = 0.00374, stray: 0.0374 K
Greased joint length k_b R: 0.150 mm
Dry joint 1e-04 m2K/W: p = 0.03614, stray: 0.3614 K
Dry joint length k_b R: 1.500 mm
Shell 5 % too conducting: p = -0.02439, stray: 0.2439 K
Emissivity: 0.2; radiative coefficient: 1.486 W/(m2 K)
Radiation in vacuum, decay length 1/q: 100.5 mm
Radiation in vacuum, stray: 0.0095 K
Air, coefficient per face: 10 W/(m2 K)
Air, decay length 1/q: 38.7 mm
Air, numerical stray with rim at 40 mm: 0.0408 K
Conductivity drift of background: 0.10 % per K
Equal drift in both, numerical residue: 0.00096 K
Drift of background only, stray: 0.0149 K
Volumetric heat capacity: 4.0 MJ/(m3 K)
Diffusion time c^2/D in background: 107 s
finished without a failed check
```
